\section*{Wigner--Witmer correlation rules}

\textbf{Question.} Derive the electronic states of a diatomic molecule that correlate with two given atomic terms, for unlike and for identical atoms. Extend the result to Hund's case (c), and find the states of I$_2$ that dissociate into $\mathrm{I}({}^2P_{3/2})+\mathrm{I}({}^2P_{3/2})$.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The nuclei are clamped on the $z$ axis at $\mathbf R_A$ and $\mathbf R_B=-\mathbf R_A$, a distance $R$ apart. Both atoms are described with parallel axes and Condon--Shortley phases. Angular momenta are in units of $\hbar$.

\item In Steps 1--5 the Hamiltonian contains no spin. Atom $k$ ($k=1$ on $A$, $k=2$ on $B$) has $N_k$ electrons and is in a term with orbital angular momentum $L_k$, spin $S_k$ and parity $P_k=\pm1$. The projection of $L_k$ on $z$ is $M_k$, and $L_<$ is the smaller of $L_1$ and $L_2$.

\item This Hamiltonian commutes with $L_z$, with the total spin and with the reflection $\hat\sigma$: $y\to-y$. For equal nuclear charges it also commutes with the inversion $\hat I$ through the midpoint. Both $\hat\sigma$ and $\hat I$ leave the spins unchanged. States with $\Lambda=|M_L|=0,1,2$ are called $\Sigma,\Pi,\Delta$. The labels $\Sigma^\pm$ mean $\hat\sigma=\pm1$, and $g$ and $u$ mean $\hat I=+1$ and $-1$.

\item The molecular states vary continuously with $R$. As $R\to\infty$ they span the space of the products
\begin{equation}
|\alpha;\beta\rangle=\mathcal A\left[\psi^A_\alpha(1,\dots,N_1)\,\psi^B_\beta(N_1+1,\dots,N_1+N_2)\right],
\label{eq:product}
\end{equation}
where $\alpha,\beta$ are the atomic quantum numbers and the antisymmetriser $\mathcal A$ includes the normalisation. In this limit the atoms do not overlap and the products are orthonormal. No other asymptote has the same energy, apart from the one with the terms of identical atoms interchanged.
\end{enumerate}

The number of states of a given symmetry is an integer that varies continuously with $R$, so it is constant and may be counted at $R\to\infty$. The symmetry operators treat all electrons alike, so they commute with $\mathcal A$ and act on each factor of \eqref{eq:product} separately.

An operator $\hat O$ with $\hat O^2=1$ has eigenvalues $\pm1$. On a space of dimension $n$ their multiplicities obey $n_++n_-=n$ and $n_+-n_-=\mathrm{Tr}\,\hat O$, whence
\begin{equation}
n_\pm=\tfrac12\left(n\pm\mathrm{Tr}\,\hat O\right).
\label{eq:trace}
\end{equation}

\subsection*{Step 1. Values of $S$ and $\Lambda$}

Couple the spins, whose projections are $m_1$ and $m_2$, with Clebsch--Gordan coefficients:
\begin{equation}
|M_1,M_2;S\rangle=\sum_{m_1,m_2}\langle S_1m_1S_2m_2|SM_S\rangle\,|M_1m_1;M_2m_2\rangle .
\label{eq:coupled}
\end{equation}
The energy does not depend on $M_S$, which is held fixed and suppressed. The coupling leaves $M_1$ and $M_2$ untouched, and $L_z$ is additive. Every pair $(M_1,M_2)$ therefore occurs once with every allowed $S$:
\begin{equation}
S=|S_1-S_2|,\dots,S_1+S_2,\qquad \Lambda=|M_1+M_2| .
\label{eq:SL}
\end{equation}
The reflection reverses $M_L$, so the functions with $M_L=\pm\Lambda\neq0$ form degenerate pairs, each counted as one state. To count the states take $L_1\ge L_2$ and $M_1=\Lambda-M_2$. The conditions $|M_1|\le L_1$ and $|M_2|\le L_2$ let $M_2$ run from $\max(-L_2,\Lambda-L_1)$ to $L_2$. For each $S$ the number of states is thus
\begin{equation}
n(\Lambda)=\min\left(2L_<+1,\;L_1+L_2+1-\Lambda\right),\qquad 0\le\Lambda\le L_1+L_2 .
\label{eq:count}
\end{equation}
In particular there are $2L_<+1$ states of type $\Sigma$.

\subsection*{Step 2. Reflection of an atomic state}

Under rotations, a state $|j,m\rangle$ transforms like the symmetric state of $j+m$ up and $j-m$ down spins $\tfrac12$. A rotation by $\pi$ about $y$ sends up to down, and down to minus up. Hence
\begin{equation}
e^{-i\pi j_y}|j,m\rangle=(-1)^{j-m}|j,-m\rangle .
\label{eq:rot}
\end{equation}
Each nucleus lies in the plane $y=0$. With that nucleus as origin, the rotation takes $(x,y,z)$ to $(-x,y,-z)$, and a subsequent inversion gives $(x,-y,z)$, which is the reflection. The inversion contributes the atomic parity, so
\begin{equation}
\hat\sigma|L_k,M_k\rangle=P_k(-1)^{L_k-M_k}|L_k,-M_k\rangle .
\label{eq:atomrefl}
\end{equation}

\subsection*{Step 3. Numbers of $\Sigma^+$ and $\Sigma^-$ states}

The $\Sigma$ functions have $M_1=-M_2=M$ with $|M|\le L_<$. When \eqref{eq:atomrefl} is applied to both atoms, $M$ cancels from the exponent:
\begin{equation}
\hat\sigma|M,-M;S\rangle=\eta\,|-M,M;S\rangle,\qquad \eta=P_1P_2(-1)^{L_1+L_2}.
\label{eq:eta}
\end{equation}
For each $M>0$, the sum and the difference of $|M,-M;S\rangle$ and $|-M,M;S\rangle$ have eigenvalues $\eta$ and $-\eta$. These give $L_<$ states of each sign. The remaining function $|0,0;S\rangle$ has eigenvalue $\eta$, so $\mathrm{Tr}\,\hat\sigma=\eta$ and
\begin{equation}
n(\Sigma^\pm)=L_<+\tfrac12(1\pm\eta).
\label{eq:sigma}
\end{equation}
For $\eta=+1$ each $S$ has $L_<+1$ states $\Sigma^+$ and $L_<$ states $\Sigma^-$. For $\eta=-1$ the numbers are reversed. Equations \eqref{eq:SL}, \eqref{eq:count} and \eqref{eq:sigma} are the rules for unlike atoms.

\subsection*{Step 4. Identical atoms in different terms}

Let the nuclear charges be equal and $N_1=N_2=N$. Inversion turns an orbital $\phi(\mathbf r-\mathbf R_A)$ into $\phi(-\mathbf r-\mathbf R_A)=\phi(-(\mathbf r-\mathbf R_B))$. It thus moves each atomic state to the other nucleus and multiplies it by its parity:
\begin{equation}
\hat I|\alpha;\beta\rangle=P_\alpha P_\beta\,\mathcal A\left[\psi^B_\alpha(1,\dots,N)\,\psi^A_\beta(N+1,\dots,2N)\right].
\end{equation}
Restoring the order of \eqref{eq:product} takes $N$ transpositions, of electron $p$ with electron $N+p$. Each gives a factor $-1$ under $\mathcal A$, so
\begin{equation}
\hat I|\alpha;\beta\rangle=P_\alpha P_\beta(-1)^N|\beta;\alpha\rangle .
\label{eq:inv}
\end{equation}
Call the two terms $a$ and $b$. Interchanging the spins in a Clebsch--Gordan coefficient multiplies it by $(-1)^{S_a+S_b-S}$. Inserting \eqref{eq:inv} in \eqref{eq:coupled} therefore gives
\begin{equation}
\hat I|aM_1,bM_2;S\rangle=P_aP_b(-1)^{N+S_a+S_b-S}\,|bM_2,aM_1;S\rangle .
\label{eq:invS}
\end{equation}

For $a\neq b$ the asymptote contains both arrangements, $a$ on $A$ and $a$ on $B$. Let $\Psi$ be any function of Steps 1--3 with $a$ on $A$. By \eqref{eq:invS}, $\hat I\Psi$ has $a$ on $B$ and is orthogonal to $\Psi$. Both combinations
\begin{equation}
\Psi_{g,u}=\frac{1}{\sqrt2}\left(\Psi\pm\hat I\Psi\right)
\label{eq:gu}
\end{equation}
are then normalised, and they have $\hat I=\pm1$ because $\hat I^2=1$. Since $\hat I$ commutes with $L_z$, the spin and $\hat\sigma$, they keep the other labels of $\Psi$. Every state found for unlike atoms occurs once as $g$ and once as $u$.

\subsection*{Step 5. Identical atoms in the same term}

For $a=b$ there is a single arrangement, with $L_1=L_2=L$ and $P_aP_b=1$. The spin of $N$ electrons is an integer for even $N$ and a half-integer for odd $N$, so $N+2S_a$ is even. The total spin $S$ is an integer, and \eqref{eq:invS} becomes
\begin{equation}
\hat I=(-1)^S\hat X,\qquad \hat X|M_1,M_2;S\rangle=|M_2,M_1;S\rangle .
\label{eq:same}
\end{equation}
A combination symmetric in $M_1,M_2$ is $g$ for even $S$ and $u$ for odd $S$, and an antisymmetric one is the reverse. For each orbital combination, $g$ and $u$ thus alternate with $S$.

By \eqref{eq:count} there are $2L+1-\Lambda$ functions with $M_L=\Lambda$. The trace of $\hat X$ counts those with $M_1=M_2=\Lambda/2$: one for even $\Lambda$, none for odd $\Lambda$. With $\epsilon_k=\tfrac12[1+(-1)^k]$, equation \eqref{eq:trace} gives
\begin{equation}
n_{g,u}(\Lambda)=\tfrac12\left[2L+1-\Lambda\pm(-1)^S\epsilon_\Lambda\right].
\label{eq:ngu}
\end{equation}
On the $\Sigma$ functions $\eta=+1$, so \eqref{eq:eta} reads $\hat\sigma=\hat X$, and $\hat I=(-1)^S\hat\sigma$. The $\Sigma$ states are therefore
\begin{equation}
\begin{aligned}
S\text{ even:}&\quad (L+1)\times\Sigma_g^+,\quad L\times\Sigma_u^-;\\
S\text{ odd:}&\quad (L+1)\times\Sigma_u^+,\quad L\times\Sigma_g^-.
\end{aligned}
\label{eq:sigmasame}
\end{equation}

\subsection*{Step 6. Case (c)}

Now include spin--orbit coupling, and let premise 4 refer to atomic levels with angular momenta $J_k$ and parities $P_k$. From here on $M_k$ is the projection of $J_k$. The Hamiltonian commutes with $J_z$, with $\hat I$ for equal nuclear charges, and with the reflection $\hat\sigma'$ whose rotation factor \eqref{eq:rot} acts on the spins as well. The states are labelled by $\Omega=|M_1+M_2|$, and $0^\pm$ means $\Omega=0$ with $\hat\sigma'=\pm1$.

The count \eqref{eq:count} holds with $J_k$ and $\Omega$ in place of $L_k$ and $\Lambda$. For integer $J_1+J_2$ there are $2J_<+1$ functions with $\Omega=0$, on which the argument of Step 2 gives
\begin{equation}
\hat\sigma'|M,-M\rangle=P_1P_2(-1)^{J_1+J_2}|-M,M\rangle .
\label{eq:reflc}
\end{equation}
For integer $J_k$, equation \eqref{eq:sigma} follows with $J_k$ in place of $L_k$. For half-integer $J_k$ there is no $M=0$, the trace vanishes, and $0^+$ and $0^-$ each occur $J_<+\tfrac12$ times.

Identical atoms in different levels give every state as $g$ and $u$, by \eqref{eq:gu}. In the same level $J$, the numbers $N$ and $2J$ are both even or both odd, so \eqref{eq:inv} gives
\begin{equation}
\hat I=(-1)^{2J}\hat X .
\label{eq:invc}
\end{equation}
A function with $M_1=M_2=\Omega/2$ exists when $2J-\Omega$ is even. Equation \eqref{eq:trace} then yields
\begin{equation}
n_{g,u}(\Omega)=\tfrac12\left[2J+1-\Omega\pm(-1)^{2J}\epsilon_{2J-\Omega}\right].
\label{eq:nguc}
\end{equation}
For $\Omega=0$, equations \eqref{eq:reflc} and \eqref{eq:invc} show that $\hat\sigma'=\hat I$. Each such state is therefore $0_g^+$ or $0_u^-$.

\subsection*{Step 7. Numerical illustration: $\mathrm{I}({}^2P_{3/2})+\mathrm{I}({}^2P_{3/2})$}

Each atom has $N=53$ electrons and $J=\tfrac32$, so there are $(2J+1)^2=16$ products and $\hat I=-\hat X$. Define
\begin{equation}
|M_1,M_2\rangle_\pm=\frac{1}{\sqrt2}\left(|M_1,M_2\rangle\pm|M_2,M_1\rangle\right),\qquad M_1\neq M_2 .
\end{equation}
The antisymmetric combinations are $g$. The symmetric ones, and the products with $M_1=M_2$, are $u$. Equation \eqref{eq:nguc} gives the following numbers, listed with basis functions for $M_1+M_2\ge0$.

\begin{center}
\begin{tabular}{ccl}
\hline
State & Number & Basis functions\\
\hline
$0_g^+$ & 2 & $|\tfrac32,-\tfrac32\rangle_-$, $|\tfrac12,-\tfrac12\rangle_-$\\
$0_u^-$ & 2 & $|\tfrac32,-\tfrac32\rangle_+$, $|\tfrac12,-\tfrac12\rangle_+$\\
$1_g$ & 1 & $|\tfrac32,-\tfrac12\rangle_-$\\
$1_u$ & 2 & $|\tfrac32,-\tfrac12\rangle_+$, $|\tfrac12,\tfrac12\rangle$\\
$2_g$ & 1 & $|\tfrac32,\tfrac12\rangle_-$\\
$2_u$ & 1 & $|\tfrac32,\tfrac12\rangle_+$\\
$3_u$ & 1 & $|\tfrac32,\tfrac32\rangle$\\
\hline
\end{tabular}
\end{center}

The list can be checked against Step 5. For ${}^2P+{}^2P$, equations \eqref{eq:ngu} and \eqref{eq:sigmasame} give
\begin{equation}
\begin{aligned}
&2\times{}^1\Sigma_g^+,\quad {}^1\Sigma_u^-,\quad {}^1\Pi_g,\quad {}^1\Pi_u,\quad {}^1\Delta_g,\\
&2\times{}^3\Sigma_u^+,\quad {}^3\Sigma_g^-,\quad {}^3\Pi_g,\quad {}^3\Pi_u,\quad {}^3\Delta_u .
\end{aligned}
\end{equation}
Resolve these terms by $\Omega=|M_L+M_S|$, keeping $g$ or $u$. A singlet retains its labels. By \eqref{eq:rot} the triplet spin function with $M_S=0$ changes sign under $\hat\sigma'$, so ${}^3\Sigma^\pm$ gives $0^\mp$ and $1$. The two $\Omega=0$ functions of ${}^3\Pi$ are interchanged by $\hat\sigma'$, so ${}^3\Pi$ gives $0^+,0^-,1,2$. Finally ${}^3\Delta$ gives $1,2,3$.

The three fine-structure asymptotes $(J_1,J_2)$ span the same space as these terms. Their counts from Step 6 must therefore add up to the counts from the terms, and they do in every column:

\begin{center}
\begin{tabular}{lccccccccc}
\hline
 & $0_g^+$ & $0_g^-$ & $0_u^+$ & $0_u^-$ & $1_g$ & $1_u$ & $2_g$ & $2_u$ & $3_u$\\
\hline
$(\tfrac32,\tfrac32)$ & 2 & 0 & 0 & 2 & 1 & 2 & 1 & 1 & 1\\
$(\tfrac32,\tfrac12)$ & 1 & 1 & 1 & 1 & 2 & 2 & 1 & 1 & 0\\
$(\tfrac12,\tfrac12)$ & 1 & 0 & 0 & 1 & 0 & 1 & 0 & 0 & 0\\
\hline
From the terms & 4 & 1 & 1 & 4 & 3 & 5 & 2 & 2 & 1\\
\hline
\end{tabular}
\end{center}

Two ${}^2P_{3/2}$ iodine atoms thus give 10 case (c) states. Of these, 4 have $\Omega=0$ and 6 are doubly degenerate, which accounts for all 16 products. The $g$ states contain 6 components and the $u$ states 10. If all products are equally populated, each $0_g^+$ state has the statistical weight 0.0625, the $g$ states together have 0.375, and the $u$ states together have 0.625.